\section*{Charge-Pumping Current and Its Emission-Limited Energy Window for Trapezoidal Pulses, part 2}

An n-channel MOSFET (p-type substrate, acceptor density $N_A$) has source, drain and substrate grounded. Its gate voltage $V_G$ is a trapezoid of frequency $f$ and swing $\Delta V$ between inversion (top) and accumulation (base), with full fall and rise times $t_f,t_r$. We seek the direct substrate current $I_{cp}$ due to interface traps of uniform density $D_{it}$ (per area and eV) over area $A$.

Trap energies $E$ are in eV from midgap, as is $kT$ beside them; the gap is $E_g$, and $U=kT/q$ with $q>0$ the elementary charge. With thermal speed $v$, cross sections $\sigma_n,\sigma_p$, intrinsic density $n_i$, $c_n=v\sigma_n$, $c_p=v\sigma_p$, $e_n=v\sigma_nn_i\,e^{E/kT}$ and $e_p=v\sigma_pn_i\,e^{-E/kT}$, the electron occupancy $\theta$ obeys
\begin{equation}
\frac{d\theta}{dt}=(c_nn_s+e_p)(1-\theta)-(e_n+c_pp_s)\theta .
\label{rate}
\end{equation}
Free carriers are assumed to follow the gate:
\begin{equation}
p=N_Ae^{-\psi/U},\qquad n=\frac{n_i^2}{N_A}e^{\psi/U}.
\label{np}
\end{equation}
At the surface $\psi=\psi_s$, $n=n_s$, $p=p_s$, and
\begin{equation}
V_G=V_{FB}+\psi_s+{\rm sgn}(\psi_s)
\frac{\sqrt{2q\varepsilon_sN_A\,G(\psi_s)}}{C_{ox}} .
\label{gate}
\end{equation}
Here $\varepsilon_s$ is the silicon permittivity, $C_{ox}$ the oxide capacitance per area, $r=n_i/N_A$, and
\begin{equation}
G=U\left(e^{-\psi_s/U}-1\right)+\psi_s
+r^2\left[U\left(e^{\psi_s/U}-1\right)-\psi_s\right].
\label{G}
\end{equation}
Flat band ($V_{FB}$) has $\psi_s=0$, $p_s=N_A$; threshold ($V_T$) has $\psi_s=2\phi_B$, $n_s=N_A$, with $\phi_B=U\ln(N_A/n_i)$:
\begin{equation}
V_T-V_{FB}=2\phi_B+\frac{\sqrt{4q\varepsilon_sN_A\phi_B}}{C_{ox}}>0 .
\label{span}
\end{equation}
If each trap captures $N(E)$ net holes per period,
\begin{equation}
I_{cp}=qAf\int D_{it}N(E)\,dE .
\label{current0}
\end{equation}
Neglecting capture between $V_T$ and $V_{FB}$, electrons and holes have emission times
\begin{equation}
t_e=t_f\frac{V_T-V_{FB}}{\Delta V},\qquad
t_h=t_r\frac{V_T-V_{FB}}{\Delta V}.
\label{times}
\end{equation}
Then
\begin{equation}
N(E)=e^{-e_nt_e}-\left(1-e^{-e_pt_h}\right).
\label{profile}
\end{equation}
With $a=v\sigma_nn_it_e$, $b=v\sigma_pn_it_h$ and Euler's constant $\gamma=0.5772\ldots$, the equal-area window of width $\Delta E=E_e-E_h$ has edges
\begin{equation}
E_e=-kT(\ln a+\gamma),\qquad E_h=kT(\ln b+\gamma).
\label{edges}
\end{equation}
Hence
\begin{align}
I_{cp}&=qAfD_{it}\,\Delta E,\label{Icp}\\
\Delta E&=-2kT\left[\ln\!\left(vn_i\sqrt{\sigma_n\sigma_p\,t_rt_f}\;
\frac{V_T-V_{FB}}{\Delta V}\right)+\gamma\right].\label{main}
\end{align}

\subsection*{(g) Numbers for a silicon transistor}

Take a gate of $10\times1\ \mu{\rm m}^2$, a 10 nm SiO$_2$ layer, $N_A=10^{17}\ {\rm cm^{-3}}$ and $D_{it}=3\times10^{10}\ {\rm cm^{-2}\,eV^{-1}}$. Let $\sigma_n=2\times10^{-15}\ {\rm cm^2}$, $\sigma_p=5\times10^{-16}\ {\rm cm^2}$, $v=10^7$ cm/s, $n_i=10^{10}\ {\rm cm^{-3}}$ and $E_g=1.12$ eV. The gate runs between $-3$ and 2 V at 1 MHz, with $t_r=100$ ns and $t_f=200$ ns, and the two plateaus are equal. The flat-band voltage is $-0.950$ V and the temperature is 300 K. The relative permittivities are 11.7 for silicon and 3.9 for the oxide. Find the window and the current.

\paragraph{Solution.} Equation \eqref{span} gives $V_T=0.365$ V, so $V_T-V_{FB}=1.315$ V. The emission times are
\[
t_e=200\ {\rm ns}\times\frac{1.315}{5}=52.6\ {\rm ns},\qquad
t_h=100\ {\rm ns}\times\frac{1.315}{5}=26.3\ {\rm ns}.
\]
The prefactors are $v\sigma_nn_i=200\ {\rm s^{-1}}$ and $v\sigma_pn_i=50\ {\rm s^{-1}}$. Hence $a=1.052\times10^{-5}$ and $b=1.315\times10^{-6}$. With $kT=25.85$ meV,
\begin{align*}
E_e&=25.85\ {\rm meV}\times(11.462-0.577)=0.281\ {\rm eV},\\
E_h&=-25.85\ {\rm meV}\times(13.542-0.577)=-0.335\ {\rm eV}.
\end{align*}
The window is $\Delta E=0.617$ eV wide. Emission removes 0.279 eV next to the conduction band and 0.225 eV next to the valence band, together 45\% of the gap. The current is
\[
I_{cp}=(1.602\times10^{-19}\,{\rm C})(10^{-7}\,{\rm cm^2})
(10^6\,{\rm s^{-1}})(3\times10^{10}\,{\rm cm^{-2}eV^{-1}})(0.617\,{\rm eV}),
\]
or 296 pA. This is 0.296 fC per period, from about 1850 traps. If every trap in the gap contributed, the current would be 538 pA.

Direct quadrature of $N(E)$ across the gap reproduces the width, 0.6166 eV. Sharp edges without $\gamma$ would give 0.646 eV and 311 pA, which is 5\% above \eqref{Icp}.

A stronger test drops the emission window altogether. The rate equation \eqref{rate} was integrated through a whole period for traps across the gap, with $n_s$ and $p_s$ taken from \eqref{np} and \eqref{gate} at each moment. The net hole count gives $\Delta E=0.620$ eV and 298 pA, 0.6\% above the formula. The parts above and below midgap correspond to edges at 0.284 and $-0.336$ eV. With plateaus ten times shorter and the edges unchanged, the width is still 0.620 eV, so capture is complete in both cases. The values are collected in the numerical output after the text.

\subsection*{(h) Why threshold and flat band are good limits}

Capture does not stop abruptly at $V_T$, nor does it begin abruptly at $V_{FB}$. Find the effective start and end of electron emission on a falling edge.

\paragraph{Solution.} As the channel disappears, $n_s\propto e^{\psi_s/U}$ decays with the time constant $\tau_n=U/|d\psi_s/dt|$, treated as constant during the short interval in which capture stops. Think of capture as attempts at the rate $c_nn_s$, each of which leaves the trap full. Undisturbed emission starts after the last attempt. Let $t_0$ be the moment when
\begin{equation}
c_nn_s\tau_n=1 .
\label{freeze}
\end{equation}
Then $c_nn_s=\tau_n^{-1}e^{-(t-t_0)/\tau_n}$. The number of attempts expected after time $t$ is $y=e^{-(t-t_0)/\tau_n}$, and the probability that there are none is $e^{-y}$. This is also the probability that the last attempt occurred before $t$. The last attempt is therefore distributed as $e^{-y}dy$ with $t=t_0-\tau_n\ln y$, and its mean time is
\[
t_0-\tau_n\int_0^\infty e^{-y}\ln y\,dy=t_0+\gamma\tau_n .
\]

At the other end the hole density grows with a time constant $\tau_p$. Let $t_1$ be the moment when $c_pp_s\tau_p=1$. The number of hole captures expected up to time $t$ is $y=e^{(t-t_1)/\tau_p}$, and the first one is again distributed as $e^{-y}dy$, now with $t=t_1+\tau_p\ln y$. Its mean time is $t_1-\gamma\tau_p$.

The probability that the electron has not been emitted between the two events is the average of $e^{-e_n\times({\rm interval})}$. When $e_n\tau_n$ and $e_n\tau_p$ are small, as they are for traps near the emission edge, the interval may be replaced by its mean. Let $V_n$ and $V_p$ be the gate voltages at $t_0$ and $t_1$. The refined emission time is
\begin{equation}
t_e'=\frac{V_n-V_p}{\Delta V/t_f}-\gamma(\tau_n+\tau_p).
\label{refined}
\end{equation}
On the rising edge hole capture freezes first and electron capture sets in last. The same reasoning gives $t_h'$.

In the example the falling edge has $V_n=0.325$ V, where $n_s=3.45\times10^{16}\ {\rm cm^{-3}}$, and $V_p=-0.914$ V, where $p_s=6.42\times10^{16}\ {\rm cm^{-3}}$. Condition \eqref{freeze} and its counterpart for holes give
\[
\tau_n=\frac{1}{c_nn_s}=1.4\ {\rm ns},\qquad
\tau_p=\frac{1}{c_pp_s}=3.1\ {\rm ns}.
\]
The slope is 0.025 V/ns, so $t_e'\simeq1.239/0.025-0.577\times4.5\simeq47$ ns instead of 52.6 ns. This raises the upper edge by $kT\ln(52.6/47)\simeq3$ meV. With both edges refined the width becomes 0.621 eV, within 0.2\% of the full rate equation.

Two things make the limits good here. The densities at which capture freezes or sets in are within a factor of three of $N_A$, which is the electron density at threshold and the hole density at flat band, so the emission times change by only about a tenth or less. The window, in turn, depends on these times only through a logarithm. The first point depends on doping, cross sections and slope, and is not general. Capture does not persist until the Fermi level passes the trap. For a trap at $E_e$ that would happen at $n_s=n_ie^{E_e/kT}\simeq5\times10^{14}\ {\rm cm^{-3}}$, far below the density at which refilling has already become too slow.

\subsection*{(i) Trap density from the slope}

Let $Q=I_{cp}/f$ be the charge per period. Show how $D_{it}$ follows from its dependence on the edge times, without knowledge of the cross sections. Estimate the error for edges ten times slower than in (g).

\paragraph{Solution.} In \eqref{main} the edge times appear as $-2kT\ln\sqrt{t_rt_f}$. With all other quantities fixed,
\begin{equation}
D_{it}=-\frac{1}{2qA\,kT}\,\frac{dQ}{d\ln\sqrt{t_rt_f}} .
\label{slope}
\end{equation}
When both edges are made ten times longer at fixed amplitude, temperature and plateau length, the formula lowers the width by $2kT\ln10=0.119$ eV, from 0.617 to 0.498 eV. The full rate equation lowers it from 0.620 to 0.511 eV, which is 0.109 eV. Equation \eqref{slope} applied to these two points would return 0.92 of the true $D_{it}$, an error of 8\%.

The cause is contained in (h). A slower ramp has a longer $\tau_n$ and $\tau_p$, so capture freezes at a lower density and sets in at a lower density. Both points move into the interval between $V_T$ and $V_{FB}$, and the emission time grows less than tenfold. The refined times give 0.511 eV for the slow edges, in agreement with the full calculation.

\subsection*{(j) Comparison with real transistors}

Judge which neglected effects matter for the example, and where the model departs from a real device.

\paragraph{Solution.} The window is sensitive to the cross sections. If $\sigma_n$ and $\sigma_p$ are both ten times larger, the formula shrinks the window by 0.119 eV, or 19\%. The full rate equation gives 0.109 eV, as for the ten times slower edges in (i). Temperature has a similar effect. At 358 K the formula gives 0.502 eV and the full rate equation 0.509 eV. This comparison keeps the pulse, $V_{FB}$, $E_g$ and the cross sections fixed. It lets $v$ grow as $\sqrt T$ and $n_i$ as $T^{3/2}e^{-E_g/2kT}$, and recalculates $V_T$. The window narrows because emission becomes faster. The measured intrinsic density of silicon rises more steeply than this rule, to about $6\times10^{11}$ instead of $4.4\times10^{11}\ {\rm cm^{-3}}$ at 358 K, and with that value the full rate equation gives about 0.49 eV.

The other effects are small for these dimensions. Recharging all active traps shifts the threshold by $qD_{it}\Delta E/C_{ox}=8.6$ mV, against an interval of 1.315 V. Channel electrons must reach source or drain before holes arrive, since otherwise they recombine in the substrate and add a current unrelated to the interface traps. With absorbing ends, the slowest diffusion mode $\sin(\pi x/L_g)$ decays in the time $L_g^2/(\pi^2\mu U)$. For the gate length $L_g=1\ \mu$m and an assumed mobility $\mu=400\ {\rm cm^2/Vs}$ this is 0.1 ns. The gate takes 65 ns to fall from its top level to threshold, but the stricter comparison is with $\tau_n\simeq1$ ns, the time over which $n_s$ changes while capture freezes. At $1\ \mu$m the density in mid-channel then exceeds its equilibrium value by less than 10\%, and the window is unchanged to the digits shown. The diffusion time grows as $L_g^2$. It reaches $\tau_n$ near $4\ \mu$m and would be about 10 ns at $10\ \mu$m. There the mid-channel density is more than ten times its equilibrium value at $V_n$, the assumption of (b) that the carriers follow the gate fails, and the upper edge moves outwards by a few tens of meV.

On the plateaus the Boltzmann densities reach $5\times10^{19}\ {\rm cm^{-3}}$, where non-degenerate statistics is not reliable. The corresponding Fermi levels, $-0.578$ and 0.577 eV, are therefore approximate, but they lie more than 0.2 eV outside the emission edges. The densities at which capture freezes or sets in are near or below $10^{17}\ {\rm cm^{-3}}$, where non-degenerate statistics is adequate. Quantization of the surface layer is neglected, however. At threshold the lowest electron subband lies about 50 meV above the band edge, and the sheet density is roughly a third of the classical value. A rough estimate moves the window by about 2 meV, so the agreements of 0.2\% to 0.6\% quoted above hold within the classical model only. The oxide field stays below 2 MV/cm. The Fowler--Nordheim formula, with a 3.1 eV barrier and a tunnelling mass of 0.42 electron masses, gives about $10^{-54}$ A, but it does not apply here. It assumes a triangular barrier, which needs an oxide drop above 3.1 V. The drop is only about 2 V, so an electron must cross the whole 10 nm of oxide. The WKB transmission for that path is about $10^{-42}$, which is still negligible. Neither number predicts leakage through defects.

The parameters are rough typical values for a silicon transistor with a good thermal oxide. The 10 nm layer is thick for modern logic but near the tunnel oxides of floating-gate memory. Real interfaces break the assumption of uniform $D_{it}$ most directly, since the density usually rises towards the band edges. Equation \eqref{current0} then returns an average weighted by $N(E)$, here over the central 0.62 eV, and it says little about the traps outside. The slope \eqref{slope} returns a different quantity, the mean density at the two emission edges, because only the traps there leave the window when the edges are lengthened. For $D_{it}\propto1+(E/0.3\ {\rm eV})^2$ the window average is about 1.4 times the midgap density, while the slope between the two pulses of (i) gives about 1.75 times. If, for instance, the average over the window were twice the midgap density, the current would be twice the value calculated from the midgap density. After program and erase cycling, trapped charge can also make $V_T$ and $V_{FB}$ vary along the channel. The formula then applies locally, and only to those parts of the channel that the pulse drives fully from accumulation to inversion.

\section*{Computed values}
\begin{verbatim}
Oxide thickness: 10 nm
Gate width: 10 um
Gate length: 1 um
Acceptor density: 1e+17 cm^-3
Trap density: 3e+10 cm^-2 eV^-1
Electron cross section: 2e-15 cm^2
Hole cross section: 5e-16 cm^2
Thermal speed: 1e+07 cm/s
Intrinsic density: 1e+10 cm^-3
Band gap: 1.12 eV
Base, top gate voltage: -3.00, 2.00 V
Rise, fall time: 100, 200 ns
Frequency: 1 MHz
kT at 300 K: 25.85 meV
Flat-band, threshold voltage: -0.950, 0.365 V
Electron, hole emission time: 52.60, 26.30 ns
Dimensionless a, b: 1.0520e-05, 1.3150e-06
Upper, lower edge, formula: 0.2814, -0.3352 eV
Upper, lower edge, full: 0.2839, -0.3361 eV
Width, formula: 0.6166 eV
Width, direct quadrature: 0.6166 eV
Width, full rate equation: 0.6200 eV
Width, refined times: 0.6211 eV
Width, sharp edges without gamma: 0.6464 eV
Width, full, plateaus ten times shorter: 0.6200 eV
Lost to conduction band: 0.2786 eV
Lost to valence band: 0.2248 eV
Total lost from gap: 0.5034 eV
Current, formula: 296.35 pA
Current, full rate equation: 298.01 pA
Current, sharp edges: 310.69 pA
Current if whole gap contributed: 538.33 pA
Charge per period: 0.2963 fC
Recombining traps: 1850
Fall: electron freezing, hole onset: 0.325, -0.914 V
Fall: n, p at those points: 3.45e+16, 6.42e+16 cm^-3
Rise: hole freezing, electron onset: -0.961, 0.348 V
Rise: p, n at those points: 1.13e+17, 6.52e+16 cm^-3
Edges x10: width, formula: 0.4975 eV
Edges x10: width, full: 0.5110 eV
Edges x10: width, refined: 0.5114 eV
Slope-derived D_it / true D_it: 0.916
Width at 358 K, formula: 0.5019 eV
Width at 358 K, full: 0.5089 eV
Width change, sqrt(sn sp) x10: -0.1191 eV
Threshold shift from trap charge: 8.582 mV
Fermi level at base, top: -0.578, 0.577 eV
Boltzmann p at base, n at top: 5.03e+19, 4.94e+19 cm^-3
Oxide field at base, top: -1.89, 1.96 MV/cm
Fowler-Nordheim current estimate: 1.0e-54 A
Channel mobility assumed: 400 cm^2/Vs
Channel diffusion time: 0.098 ns
Fall time from top to threshold: 65.4 ns
\end{verbatim}
